## Scattering depth and exit-angle profile of a layered crystal

**Model.** A semiconductor crystal fills the half-space $z>0$, with $z$ measured inward. Identical layers lie at $z=nc$, $n=0,1,2,\dots$, stacked directly above one another, with one scatterer of amplitude $f$ per surface cell. The lateral momentum transfer is a surface reciprocal-lattice vector, so the cells of each layer scatter in phase. Each wave is diffracted once, elastically.

With time factor $e^{-i\omega t}$, the average medium has $n_r^2=1-\alpha_c^2+2i\beta$, where $n_r$ is its refractive index. Angles $\alpha_i$ (incidence) and $\alpha_f$ (exit) are measured from the surface, and $\sin\alpha$ is replaced by $\alpha$. With $k=2\pi/\lambda$, conservation of the lateral wave vector gives the internal normal wave number $k\alpha'$, where

$$\alpha'=\sqrt{\alpha^2-\alpha_c^2+2i\beta},\qquad \operatorname{Im}\alpha'\ge 0 .$$

**Solution.** For an electric field parallel to the surface, the field and its normal derivative are continuous: $1+R=T$ and $\alpha(1-R)=\alpha'T$. Hence $T=2\alpha/(\alpha+\alpha')$. By reciprocity the outgoing wave carries the same function of $\alpha_f$. Layer $n$ therefore contributes $T_iT_f f e^{iq_z'nc}$, with $q_z'=k(\alpha_i'+\alpha_f')$.

Removing the top layer leaves the same crystal, one spacing deeper. For $\operatorname{Im}q_z'>0$ the layer sum $S$ thus obeys $S=1+e^{iq_z'c}S$, and

$$I=\frac{|T_i|^2|T_f|^2|f|^2}{|1-e^{iq_z'c}|^2}.$$

The intensity due to one layer alone varies with its depth as $e^{-2z\operatorname{Im}q_z'}$. Writing $l=\operatorname{Im}\alpha'$, its $1/e$ depth is

$$\Lambda=\frac{\lambda}{4\pi(l_i+l_f)},\qquad l=\frac{1}{\sqrt2}\left[\alpha_c^2-\alpha^2+\sqrt{(\alpha^2-\alpha_c^2)^2+4\beta^2}\right]^{1/2}.$$

For $\beta=0$ and both angles tending to zero, $l_i=l_f=\alpha_c$. With $q_c=2k\alpha_c$ this gives $\Lambda=1/(2q_c)$.

**Exit-angle maximum.** Let $\beta=0$, $\alpha_i<\alpha_c$ and $\kappa=\sqrt{\alpha_c^2-\alpha^2}$.

- Below $\alpha_c$, $|T_f|^2=4\alpha_f^2/\alpha_c^2$ rises with $\alpha_f$, while the denominator $(1-e^{-kc(\kappa_i+\kappa_f)})^2$ falls.
- Above $\alpha_c$, put $s=\sqrt{\alpha_f^2-\alpha_c^2}$ and $\rho=e^{-kc\kappa_i}$. Then $|T_f|=2/(1+s/\alpha_f)$ falls, while the denominator $(1-\rho)^2+4\rho\sin^2(kcs/2)$ rises as long as $kcs<\pi$.

In this range the maximum lies at $\alpha_f=\alpha_c$, where $I=4|T_i|^2|f|^2/(1-\rho)^2$.

**Numbers.** Take $\lambda=$ 0.15 nm and $\alpha_i=$ 0.004 rad, with assumed model parameters $\alpha_c=$ 0.005 rad, $\beta=$ 5 × 10⁻⁷ and $c=$ 0.5 nm. Define $J=I/(|T_i|^2|f|^2)$.

| $\alpha_f$ (rad) | $\Lambda$ (nm) | $\lvert T_f\rvert^2$ | $J$ |
|---|---|---|---|
| 0.0025 | 1.63 | 0.976 | 48.1 |
| 0.005 | 3.22 | 3.02 | 512 |
| 0.01 | 3.90 | 1.15 | 32.1 |

Of the three exit angles, the critical angle gives the largest $J$, whereas $\Lambda$ is largest at the largest angle. The limit $1/(2q_c)$ is 1.19 nm, or 2.39 layer spacings.

**Comparison with the general statement.** If the repeat unit contains scatterers of amplitude $f_j$ at depths $z_j$, with their lateral phase factors included in $f_j$, the same sum over units of period $c$ gives

$$I=\frac{|T_i|^2|T_f|^2|F|^2}{|1-e^{iq_z'c}|^2},\qquad F=\sum_j f_je^{iq_z'z_j}.$$

The model is the case $F=f$. Describing it instead with a doubled period $2c$ gives $F=f(1+e^{iq_z'c})$ and the denominator $|1-e^{2iq_z'c}|^2$. The common factor $|1+e^{iq_z'c}|^2$ cancels, and the model's intensity returns.